# Peak Temperature of Thermally Stimulated Depolarization for Noninteracting Dopant-Vacancy Dipoles: a numerical check

```python
# Result under test: for noninteracting dopant-vacancy dipoles heated at
# constant rate b, the depolarization current peaks at Tm, where
#     tau(Tm) = k*Tm**2/(b*E),   tau(T) = tau0*exp(E/(k*T)).
# E: reorientation barrier (eV); tau0: relaxation-time prefactor (s);
# b: heating rate (K/s); k: Boltzmann constant (eV/K).
# Microscopic model: a vacancy on the 8 corners of a cube around a dopant,
# jumping along each edge at rate w = w0*exp(-E/(k*T)); tau0 = 1/(2*w0).
# The reference peak comes from integrating the 8-site master equation.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn, expit, lambertw

e = const.e
k = const.k / e
sites = np.array(list(itertools.product([-1.0, 1.0], repeat=3)))


def generator(site_energy):
    """Jump matrix in units of w; site energies are in units of kT."""
    matrix = np.zeros((8, 8))
    for i in range(8):
        for j in range(8):
            if np.count_nonzero(sites[i] != sites[j]) == 1:
                matrix[j, i] = np.exp((site_energy[i] - site_energy[j]) / 2)
    return matrix - np.diag(matrix.sum(axis=0))


def boltzmann(bias):
    weight = np.exp(sites @ np.array(bias))
    return weight / weight.sum()


free_jumps = generator(np.zeros(8))


def simulate(b, E, w0, t_start, t_end, bias):
    """Heat the 8-site ensemble; return dipole and current functions of T."""
    def slope(T, pop):
        return w0 * np.exp(-E / (k * T)) / b * (free_jumps @ pop)
    run = solve_ivp(slope, (t_start, t_end), boltzmann(bias),
                    method="DOP853", rtol=1e-10, atol=1e-13,
                    max_step=(t_end - t_start) / 200, dense_output=True)
    assert run.success
    projection = sites.sum(axis=1)

    def dipole(T):
        return projection @ run.sol(T)

    def current(T):
        return -w0 * np.exp(-E / (k * T)) * (
            projection @ (free_jumps @ run.sol(T)))
    return dipole, current


def simulated_peak(current, t_start, t_end):
    grid = np.linspace(t_start, t_end, 1200)
    values = current(grid)
    top = int(np.argmax(values))
    assert 0 < top < len(grid) - 1
    strong = values[values > 1e-4 * values.max()]
    signs = np.sign(np.diff(strong))
    assert np.count_nonzero(np.diff(signs)) == 1  # a single maximum
    best = minimize_scalar(lambda T: -current(T), method="bounded",
                           bounds=(grid[top - 1], grid[top + 1]),
                           options={"xatol": 1e-7})
    return best.x


def peak_formula(b, E, tau0):
    x = 2 * lambertw(0.5 * np.sqrt(E / (k * b * tau0))).real
    return E / (k * x)


def decay_formula(T, t_start, b, E, tau0):
    g_now = T * expn(2, E / (k * T))
    g_start = t_start * expn(2, E / (k * t_start))
    return np.exp(-(g_now - g_start) / (b * tau0))


# Single exponential for the dipole, even from strongly biased populations
start = boltzmann([1.3, 0.4, 0.8])
for time in (0.2, 0.7, 1.5):
    later = sites.T @ (expm(free_jumps * time) @ start)
    assert np.allclose(later, np.exp(-2 * time) * (sites.T @ start),
                       rtol=1e-10, atol=1e-12)

# Example inputs: round values, rough regime of dilute doped ceria
E, w0, b = 0.65, 1e13, 0.1
tau0 = 1 / (2 * w0)
T_start, T_end = 150.0, 245.0
lattice = 0.54e-9
dopant_fraction = 1e-3
field = 1e6
T_polarize = 230.0
eps_r = 25.0
binding = 0.25

# Peak condition against the simulated ensemble at three heating rates
rates = np.array([0.05, 0.1, 0.2])
peaks = []
for rate in rates:
    dipole, current = simulate(rate, E, w0, T_start, T_end, [0.5, 0.5, 0.5])
    T_sim = simulated_peak(current, T_start, T_end)
    assert abs(T_sim - peak_formula(rate, E, tau0)) < 5e-3
    tau_sim = tau0 * np.exp(E / (k * T_sim))
    assert abs(rate * E * tau_sim / (k * T_sim**2) - 1) < 1e-3
    peaks.append(T_sim)
    if rate == b:
        dipole_b, current_b = dipole, current
peaks = np.array(peaks)
Tm = peak_formula(b, E, tau0)
x = E / (k * Tm)
tau_m = tau0 * np.exp(x)

# A very different parameter set, with a smaller E/(k*Tm)
E2, w2, b2 = 0.10, 1e6, 0.3
T2 = peak_formula(b2, E2, 1 / (2 * w2))
lo2, hi2 = 0.7 * T2, 1.2 * T2
dipole2, current2 = simulate(b2, E2, w2, lo2, hi2, [0.5, 0.2, 0.1])
assert abs(simulated_peak(current2, lo2, hi2) - T2) < 5e-3
for T in (0.9 * T2, T2, 1.05 * T2):
    ratio = dipole2(T) / dipole2(lo2)
    assert abs(ratio - decay_formula(T, lo2, b2, E2, 1 / (2 * w2))) < 1e-7

# Remaining polarization and peak current for a cold start
left = np.exp(-x * np.exp(x) * expn(2, x))
assert abs(dipole_b(Tm) / dipole_b(T_start) - left) < 1e-6
assert abs(current_b(Tm) / dipole_b(T_start) * tau_m / left - 1) < 1e-5

# Independence of initial polarization and of the starting temperature
_, weak_current = simulate(b, E, w0, Tm - 15, T_end, [0.1, 0.0, 0.0])
assert abs(simulated_peak(weak_current, Tm - 15, T_end) - Tm) < 5e-3
# Starting above Tm gives a current that only falls
_, late_current = simulate(b, E, w0, Tm + 3, Tm + 12, [0.5, 0.5, 0.5])
assert np.all(np.diff(late_current(np.linspace(Tm + 3, Tm + 12, 200))) < 0)

# Heating-rate shift and recovery of the barrier from simulated peaks
shift_sim = np.log(peaks[2] / peaks[0]) / np.log(rates[2] / rates[0])
assert abs(shift_sim * (x + 2) - 1) < 2e-3
E_found = k * np.log(rates[2] * peaks[0]**2 / (rates[0] * peaks[2]**2)) / (
    1 / peaks[0] - 1 / peaks[2])
assert abs(E_found / E - 1) < 2e-3

# Initial polarization: Boltzmann average against the weak-field Curie law
density = dopant_fraction * 4 / lattice**3 / 2
moment = 2 * e * np.sqrt(3) * lattice / 4
P0 = density * moment**2 * field / (3 * const.k * T_polarize)
curie_errors = []
for direction in ([1, 0, 0], [1, 1, 1], [1, 2, 0]):
    unit = np.array(direction) / np.linalg.norm(direction)
    step = 2 * e * lattice / 4
    pop = boltzmann(step * field * unit / (const.k * T_polarize))
    P_direct = density * step * (unit @ (sites.T @ pop))
    curie_errors.append(abs(P_direct / P0 - 1))
assert max(curie_errors) < 1e-3
J_peak = P0 * left / tau_m


# Neglected effects: general peak, where b*d(ln rate)/dT = rate
def general_peak(rate):
    def balance(T):
        h = 1e-3
        return b * np.log(rate(T + h) / rate(T - h)) / (2 * h) - rate(T)
    return brentq(balance, 0.8 * Tm, 1.2 * Tm, xtol=1e-9)


def plain_rate(T):
    return np.exp(-E / (k * T)) / tau0


assert abs(general_peak(plain_rate) - Tm) < 1e-5


def quantum_factor(T):
    """Harmonic well and parabolic barrier, both of frequency w0."""
    u = const.h * w0 / (const.k * T)
    return np.sinh(u / 2) / np.sin(u / 2)


u_m = const.h * w0 / (const.k * Tm)
tunnel = quad(lambda y: np.exp(-y) * expit(2 * np.pi * y / u_m),
              -60, 60, limit=400, points=[0.0])[0]
well_sum = np.exp(-u_m * (np.arange(200) + 0.5)).sum()
assert abs(tunnel / (u_m * well_sum) / quantum_factor(Tm) - 1) < 1e-6
T_quantum = general_peak(lambda T: plain_rate(T) * quantum_factor(T))
T_prefactor = general_peak(lambda T: plain_rate(T) * T / Tm)
T_barrier = peak_formula(b, E + 0.010, tau0)

# Bias by a neighbouring charged defect at the mean defect spacing
spacing = (2 * density)**(-1 / 3)
defect_field = e / (4 * np.pi * const.epsilon_0 * eps_r * spacing**2)
site_split = 2 * defect_field * lattice / 2  # eV between adjacent sites
d = site_split / (k * Tm)
biased = generator(-0.5 * d * sites[:, 0])
x_start = sites[:, 0] @ start
x_later = sites[:, 0] @ (expm(biased * 0.6) @ start)
x_rest = np.tanh(d / 2)
x_law = x_rest + (x_start - x_rest) * np.exp(-2 * np.cosh(d / 2) * 0.6)
assert abs(x_later - x_law) < 1e-10
T_bias = general_peak(
    lambda T: plain_rate(T) * np.cosh(site_split / (2 * k * T)))
pair_spacing = density**(-1 / 3)
dipole_energy = moment**2 / (
    4 * np.pi * const.epsilon_0 * eps_r * pair_spacing**3) / e


def free_vacancy_share(T):
    """Equilibrium share of vacancies not next to a dopant."""
    c = dopant_fraction

    def balance(v):
        pairs = c / 2 - v
        return pairs - 4 * (c - pairs) * v * np.exp(binding / (k * T))
    return brentq(balance, 0, c / 2, xtol=1e-18) / (c / 2)


crowded = 1 - (1 - dopant_fraction)**12

print(f"reorientation barrier E = {E:.2f} eV")
print(f"edge-jump prefactor w0 = {w0:.1e} 1/s")
print(f"relaxation prefactor tau0 = {tau0:.1e} s")
print(f"heating rate b = {b:.2f} K/s")
print(f"starting temperature T0 = {T_start:.0f} K")
print(f"tau at T0 = {tau0 * np.exp(E / (k * T_start)):.2e} s")
start_ratio = b * E * tau0 * np.exp(E / (k * T_start)) / (k * T_start**2)
print(f"b E tau(T0)/(k T0^2) = {start_ratio:.2e} (no unit)")
print(f"E/(k b tau0) = {E / (k * b * tau0):.3e} (no unit)")
print(f"x = E/(k Tm) = {x:.3f} (no unit)")
print(f"peak temperature, formula = {Tm:.2f} K")
print(f"peak temperature, formula = {Tm - 273.15:.2f} deg C")
print(f"relaxation time at peak = {tau_m:.2f} s")
print(f"k Tm^2/E = {k * Tm**2 / E:.3f} K")
print(f"polarization fraction left at peak = {left:.4f} (no unit)")
print(f"1/e for comparison = {np.exp(-1):.4f} (no unit)")
for rate, peak in zip(rates, peaks):
    print(f"b = {rate:.2f} K/s: simulated peak = {peak:.2f} K, "
          f"formula = {peak_formula(rate, E, tau0):.2f} K")
print(f"d ln Tm/d ln b, simulated = {shift_sim:.5f} (no unit)")
print(f"1/(x+2) = {1 / (x + 2):.5f} (no unit)")
print(f"barrier from two simulated peaks = {E_found:.4f} eV")
print(f"second test set: E = {E2:.2f} eV, w0 = {w2:.0e} 1/s")
print(f"second test set: b = {b2:.2f} K/s, peak = {T2:.2f} K")
print(f"lattice parameter = {lattice * 1e9:.2f} nm")
print(f"dopant fraction of cations = {dopant_fraction * 100:.2f} %")
print(f"dipole density = {density * 1e-6:.3e} 1/cm3")
print(f"dipole moment / e = {moment / e * 1e9:.4f} nm")
print(f"polarizing field = {field * 1e-8:.3f} MV/cm")
print(f"polarizing temperature = {T_polarize:.0f} K")
print(f"tau at polarizing temperature = "
      f"{tau0 * np.exp(E / (k * T_polarize)):.2f} s")
print(f"initial polarization = {P0 * 100:.3e} uC/cm2")
print(f"peak current density = {J_peak * 1e8:.3f} pA/cm2")
print(f"pF/(kT) when polarizing = "
      f"{moment * field / (const.k * T_polarize):.4f} (no unit)")
print(f"largest Curie-law error = {max(curie_errors) * 100:.4f} %")
print(f"Curie gain if frozen at Tm = {(T_polarize / Tm - 1) * 100:.1f} %")
print(f"quantum rate factor at Tm = {quantum_factor(Tm):.3f} (no unit)")
print(f"peak shift, quantum jump = {T_quantum - Tm:.2f} K")
print(f"peak shift, rate prefactor prop. to T = {T_prefactor - Tm:.3f} K")
print(f"peak shift, barrier +10 meV = {T_barrier - Tm:.2f} K")
print(f"relative permittivity assumed = {eps_r:.0f} (no unit)")
print(f"charged-defect spacing = {spacing * 1e9:.2f} nm")
print(f"adjacent-site splitting = {site_split * 1e3:.2f} meV")
print(f"peak shift, uniform defect field = {T_bias - Tm:.4f} K")
print(f"dipole-dipole energy = {dipole_energy * 1e3:.3f} meV")
print(f"thermal energy at Tm = {k * Tm * 1e3:.2f} meV")
print(f"pair binding energy assumed = {binding:.2f} eV")
print(f"free vacancies at Tm = {free_vacancy_share(Tm) * 100:.3f} %")
print(f"free vacancies at 300 K = {free_vacancy_share(300.0) * 100:.2f} %")
print(f"dopants with a dopant neighbour = {crowded * 100:.2f} %")
print("tests ok")
```

Printed output:

```
reorientation barrier E = 0.65 eV
edge-jump prefactor w0 = 1.0e+13 1/s
relaxation prefactor tau0 = 5.0e-14 s
heating rate b = 0.10 K/s
starting temperature T0 = 150 K
tau at T0 = 3.45e+08 s
b E tau(T0)/(k T0^2) = 1.16e+07 (no unit)
E/(k b tau0) = 1.509e+18 (no unit)
x = E/(k Tm) = 34.761 (no unit)
peak temperature, formula = 217.00 K
peak temperature, formula = -56.15 deg C
relaxation time at peak = 62.43 s
k Tm^2/E = 6.243 K
polarization fraction left at peak = 0.3879 (no unit)
1/e for comparison = 0.3679 (no unit)
b = 0.05 K/s: simulated peak = 212.98 K, formula = 212.98 K
b = 0.10 K/s: simulated peak = 217.00 K, formula = 217.00 K
b = 0.20 K/s: simulated peak = 221.16 K, formula = 221.16 K
d ln Tm/d ln b, simulated = 0.02721 (no unit)
1/(x+2) = 0.02720 (no unit)
barrier from two simulated peaks = 0.6500 eV
second test set: E = 0.10 eV, w0 = 1e+06 1/s
second test set: b = 0.30 K/s, peak = 67.89 K
lattice parameter = 0.54 nm
dopant fraction of cations = 0.10 %
dipole density = 1.270e+19 1/cm3
dipole moment / e = 0.4677 nm
polarizing field = 0.010 MV/cm
polarizing temperature = 230 K
tau at polarizing temperature = 8.75 s
initial polarization = 7.485e-04 uC/cm2
peak current density = 4.651 pA/cm2
pF/(kT) when polarizing = 0.0236 (no unit)
largest Curie-law error = 0.0062 %
Curie gain if frozen at Tm = 6.0 %
quantum rate factor at Tm = 1.505 (no unit)
peak shift, quantum jump = -2.59 K
peak shift, rate prefactor prop. to T = 0.163 K
peak shift, barrier +10 meV = 3.25 K
relative permittivity assumed = 25 (no unit)
charged-defect spacing = 3.40 nm
adjacent-site splitting = 2.69 meV
peak shift, uniform defect field = -0.0161 K
dipole-dipole energy = 0.160 meV
thermal energy at Tm = 18.70 meV
pair binding energy assumed = 0.25 eV
free vacancies at Tm = 0.078 %
free vacancies at 300 K = 2.97 %
dopants with a dopant neighbour = 1.19 %
tests ok
```
